**Energy balance test of atomic virials for a Stillinger-Weber triplet**

When a triplet energy $U$ is shared equally, the virial part of the energy current is $\sum_a(\mathbf r_a-\mathbf R)(\mathbf F_a\cdot\mathbf v_a)$, where $\mathbf r_a$, $\mathbf v_a$ and $\mathbf F_a$ are atomic positions, velocities and forces and $\mathbf R$ is the mean position. The equal-thirds virial misses $\mathbf D=\sum_a(\mathbf r_a-\mathbf R)\mathbf F_a\cdot(\mathbf v_a-\mathbf V)$, with $\mathbf V$ the mean velocity. The program asserts that the centroid formula agrees with finite differences of the energy moment for a worked triplet, 20 random spatial triplets and three thermal states of a 24-atom flake. It also asserts that equal halves are correct for pairs, that both triplet rules give the same total virial, and that equal thirds gives no virial flux in rigid spin. A nonzero closed-path integral of $\mathbf D$ shows that no smooth position-dependent resharing of $U$ justifies the equal-thirds current. In the worked triplet the total flux is $(-0.0572,-0.0286)$ eV nm/ps, whereas equal thirds gives $(-0.0091,-0.0570)$ eV nm/ps. In a classical harmonic sample of the flake's in-plane motion at 300 K, the rms of $\mathbf D$ is about 0.70 of the rms triplet virial flux and 0.25 of the rms total virial flux; these ratios are not conductivity errors.

## Program and output

```python
# RESULT UNDER TEST
# A Stillinger-Weber triplet energy U is shared equally by its three atoms.
# The volume-integrated energy current is J = d/dt sum_a r_a E_a, where
# E_a = m_a v_a^2/2 + U/3. Its virial part is
#       sum_a (r_a - R) (F_a . v_a)             (centroid virial),
# with R the mean position and F_a the force from U. The equal-thirds virial
# gives sum_a r_a (F_a . V), V the mean velocity, and misses
#       D = sum_a (r_a - R) F_a . (v_a - V).
# Units: nm, ps, eV; masses are converted to eV ps^2/nm^2.
# The masses and geometry are those of hexagonal boron nitride (hBN); the
# potential parameters are round model values, not a published fit.
import numpy as np
from scipy import constants as const

rng = np.random.default_rng(12)
MASS_UNIT = const.atomic_mass * 1e6 / const.e
WATT_METRE = const.e * 1e3             # one eV nm/ps in W m
HBAR = const.hbar / const.e * 1e12     # eV ps
MASS_B, MASS_N = 10.81, 14.01          # atomic mass units
BOND, CUTOFF, RANGE = 0.145, 0.220, 0.050   # nm
DEPTH, ANGULAR = 4.0, 5.0              # eV
COS0 = -0.5
TEMPERATURE = 300.0
KT = const.k * TEMPERATURE / const.e

# Pair constants follow from a minimum of depth DEPTH at length BOND.
slope = RANGE / (BOND - CUTOFF)**2
repulsion = slope / (4 / BOND + slope)
PAIR_A = DEPTH / ((1 - repulsion) * np.exp(RANGE / (BOND - CUTOFF)))


def pair_energy(p):
    d = np.linalg.norm(p[..., 1, :] - p[..., 0, :], axis=-1)
    return (PAIR_A * (repulsion * (BOND / d)**4 - 1)
            * np.exp(RANGE / (d - CUTOFF)))


def pair_forces(p):
    s = p[..., 1, :] - p[..., 0, :]
    d = np.linalg.norm(s, axis=-1)
    g = repulsion * (BOND / d)**4 - 1
    dg = -4 * repulsion * BOND**4 / d**5
    derivative = (PAIR_A * np.exp(RANGE / (d - CUTOFF))
                  * (dg - g * RANGE / (d - CUTOFF)**2))
    f = (derivative / d)[..., None] * s
    return np.stack([f, -f], axis=-2)


def triplet_energy(p):
    """Atom 0 is the centre, atoms 1 and 2 are its neighbours."""
    a, b = p[..., 1, :] - p[..., 0, :], p[..., 2, :] - p[..., 0, :]
    la, lb = np.linalg.norm(a, axis=-1), np.linalg.norm(b, axis=-1)
    cosine = (a * b).sum(-1) / (la * lb)
    return (ANGULAR * (cosine - COS0)**2
            * np.exp(RANGE / (la - CUTOFF) + RANGE / (lb - CUTOFF)))


def triplet_forces(p):
    a, b = p[..., 1, :] - p[..., 0, :], p[..., 2, :] - p[..., 0, :]
    la = np.linalg.norm(a, axis=-1)[..., None]
    lb = np.linalg.norm(b, axis=-1)[..., None]
    cosine = (a * b).sum(-1)[..., None] / (la * lb)
    envelope = ANGULAR * np.exp(RANGE / (la - CUTOFF)
                                + RANGE / (lb - CUTOFF))
    g = cosine - COS0
    grad_a = (2 * g * envelope * (b / (la * lb) - cosine * a / la**2)
              - g**2 * envelope * RANGE / (la - CUTOFF)**2 * a / la)
    grad_b = (2 * g * envelope * (a / (la * lb) - cosine * b / lb**2)
              - g**2 * envelope * RANGE / (lb - CUTOFF)**2 * b / lb)
    return np.stack([grad_a + grad_b, -grad_a, -grad_b], axis=-2)


def potential(r, pairs, triplets):
    return (pair_energy(r[..., pairs, :]).sum(-1)
            + triplet_energy(r[..., triplets, :]).sum(-1))


def forces(r, pairs, triplets):
    total = np.zeros_like(r)
    np.add.at(total, pairs, pair_forces(r[pairs]))
    np.add.at(total, triplets, triplet_forces(r[triplets]))
    return total


def numeric_forces(r, pairs, triplets, step=1e-6):
    result = np.zeros_like(r)
    for index in np.ndindex(r.shape):
        up, down = r.copy(), r.copy()
        up[index] += step
        down[index] -= step
        result[index] = -(potential(up, pairs, triplets)
                          - potential(down, pairs, triplets)) / (2 * step)
    return result


def site_energies(r, v, m, pairs, triplets):
    e = 0.5 * m * (v**2).sum(-1)
    np.add.at(e, pairs, pair_energy(r[pairs])[:, None] / 2)
    np.add.at(e, triplets, triplet_energy(r[triplets])[:, None] / 3)
    return e


def energy_balance(r, v, m, pairs, triplets, h=1e-6):
    """d/dt of the energy moment and of site energies, from energies only."""
    acc = numeric_forces(r, pairs, triplets) / m[:, None]
    moments, energies = [], []
    for t in (h, -h):
        rt, vt = r + t * v + t**2 * acc / 2, v + t * acc
        e = site_energies(rt, vt, m, pairs, triplets)
        energies.append(e)
        moments.append(e @ rt)
    return ((moments[0] - moments[1]) / (2 * h),
            (energies[0] - energies[1]) / (2 * h))


def centroid_flux(p, f, v):
    x = p - p.mean(-2, keepdims=True)
    return (x * (f * v).sum(-1, keepdims=True)).sum(-2)


def equal_flux(p, f, v):
    virial = np.einsum('...ai,...aj->...ij', p, f)
    return np.einsum('...ij,...j->...i', virial, v.mean(-2))


def virial_flux(r, v, groups, force_function, rule):
    p = r[..., groups, :]
    return rule(p, force_function(p), v[..., groups, :]).sum(-2)


def show(label, value, unit, digits=5):
    value = np.round(np.atleast_1d(value), digits) + 0.0
    print(label + ": " + ", ".join(f"{x:.{digits}f}" for x in value)
          + " " + unit)


NO_PAIR = np.zeros((0, 2), dtype=int)
NO_TRIPLET = np.zeros((0, 3), dtype=int)
ONE_TRIPLET = np.array([[0, 1, 2]])

# ---- Worked triplet: boron centre and two nitrogen neighbours ----
angle = np.deg2rad(110.0)
r = np.array([[0.0, 0.0], [0.150, 0.0],
              [0.140 * np.cos(angle), 0.140 * np.sin(angle)]])
v = np.array([[0.3, -0.2], [-0.2, 0.5], [0.4, 0.1]])
m = np.array([MASS_B, MASS_N, MASS_N]) * MASS_UNIT
f = triplet_forces(r)
assert np.allclose(f, numeric_forces(r, NO_PAIR, ONE_TRIPLET), atol=1e-6)
energy = site_energies(r, v, m, NO_PAIR, ONE_TRIPLET)
balance, power_fd = energy_balance(r, v, m, NO_PAIR, ONE_TRIPLET)
work_rate = (f * v).sum(-1)
power = work_rate - work_rate.mean()
assert np.allclose(power, power_fd, atol=1e-6)
convective = energy @ v
centroid, equal = centroid_flux(r, f, v), equal_flux(r, f, v)
assert np.allclose(convective + centroid, balance, atol=1e-6)
assert np.linalg.norm(convective + equal - balance) > 1e-3
x = r - r.mean(0)
missing = (x * (f * (v - v.mean(0))).sum(-1)[:, None]).sum(0)
assert np.allclose(balance - convective - equal, missing, atol=1e-6)

# Summed virials against the strain derivative of the energy.
strain_virial = np.zeros((2, 2))
for i in range(2):
    for j in range(2):
        change = np.zeros((2, 2))
        change[i, j] = 1e-6
        strain_virial[i, j] = -(triplet_energy(r + r @ change)
                                - triplet_energy(r - r @ change)) / 2e-6
atom_virials = np.einsum('ai,aj->aij', x, f)
assert np.allclose(atom_virials.sum(0), strain_virial, atol=1e-7)
assert np.allclose(r.T @ f, strain_virial, atol=1e-7)
assert np.allclose(strain_virial, strain_virial.T, atol=1e-7)
asymmetry = np.abs(atom_virials[:, 0, 1] - atom_virials[:, 1, 0]).max()
assert asymmetry > 1e-3
transposed = (f * (x * v).sum(-1)[:, None]).sum(0)
assert np.linalg.norm(convective + transposed - balance) > 1e-3

# Rigid translation is harmless; rigid spin about the centroid is not.
drift = np.tile([0.3, -0.2], (3, 1))
drift_balance, _ = energy_balance(r, drift, m, NO_PAIR, ONE_TRIPLET)
drift_conv = site_energies(r, drift, m, NO_PAIR, ONE_TRIPLET) @ drift
assert np.allclose(drift_balance - drift_conv,
                   equal_flux(r, f, drift), atol=1e-6)
SPIN = 5.0
spin_v = SPIN * np.stack([-x[:, 1], x[:, 0]], axis=1)
spin_balance, spin_power = energy_balance(r, spin_v, m, NO_PAIR, ONE_TRIPLET)
spin_conv = site_energies(r, spin_v, m, NO_PAIR, ONE_TRIPLET) @ spin_v
spin_centroid = centroid_flux(r, f, spin_v)
spin_equal = equal_flux(r, f, spin_v)
assert np.allclose(spin_balance - spin_conv, spin_centroid, atol=1e-6)
assert np.linalg.norm(spin_equal) < 1e-12
assert np.linalg.norm(spin_centroid) > 1e-3
assert abs((f * spin_v).sum()) < 1e-10     # dU/dt = 0 at this instant

# Random triplets in space, and random pairs with halved energy.
worst_random = 0.0
for trial in range(20):
    directions = rng.normal(size=(2, 3))
    directions /= np.linalg.norm(directions, axis=1)[:, None]
    lengths = rng.uniform(0.13, 0.17, size=(2, 1))
    p = np.vstack([np.zeros(3), lengths * directions]) + rng.normal(size=3)
    w = rng.normal(scale=0.4, size=(3, 3))
    true, _ = energy_balance(p, w, m, NO_PAIR, ONE_TRIPLET)
    true -= site_energies(p, w, m, NO_PAIR, ONE_TRIPLET) @ w
    residual = np.abs(true - centroid_flux(p, triplet_forces(p), w)).max()
    worst_random = max(worst_random, residual)
    one_pair = np.array([[0, 1]])
    p2, w2, m2 = p[:2], w[:2], m[:2]
    true, _ = energy_balance(p2, w2, m2, one_pair, NO_TRIPLET)
    true -= site_energies(p2, w2, m2, one_pair, NO_TRIPLET) @ w2
    assert np.allclose(true, equal_flux(p2, pair_forces(p2), w2), atol=1e-5)
assert worst_random < 1e-5

# Closed path: one nitrogen atom is carried round a small circle.
LOOP_RADIUS = 0.010


def loop_integrals(points):
    phi = 2 * np.pi * np.arange(points) / points
    path = np.tile(r, (points, 1, 1))
    path[:, 1] += LOOP_RADIUS * np.stack([np.cos(phi), np.sin(phi)], axis=1)
    rate = np.zeros_like(path)
    rate[:, 1] = LOOP_RADIUS * np.stack([-np.sin(phi), np.cos(phi)], axis=1)
    fp, up = triplet_forces(path), triplet_energy(path)[:, None]
    cen = centroid_flux(path, fp, rate)
    error = cen - equal_flux(path, fp, rate)
    from_centre = path - path[:, :1]
    centre_owned = ((from_centre * (fp * rate).sum(-1)[..., None]).sum(1)
                    + up * rate[:, 0])
    resharing = centre_owned - cen - up * rate.mean(1)
    return 2 * np.pi * error.mean(0), 2 * np.pi * resharing.mean(0)


loop_error, loop_resharing = loop_integrals(128)
assert np.allclose(loop_error, loop_integrals(64)[0], atol=1e-10)
assert np.linalg.norm(loop_error) > 1e-6
assert np.linalg.norm(loop_resharing) < 1e-10

# ---- Planar flake of 24 atoms ----
sites, masses = [], []
for i in range(-4, 5):
    for j in range(-4, 5):
        cell = BOND * np.array([np.sqrt(3) * (i + j / 2), 1.5 * j])
        for shift, mass in ((BOND, MASS_B), (-BOND, MASS_N)):
            site = cell + np.array([0.0, shift])
            if np.linalg.norm(site) < 3 * BOND:
                sites.append(site)
                masses.append(mass * MASS_UNIT)
flake, fm = np.array(sites), np.array(masses)
count = len(flake)
distance = np.linalg.norm(flake[:, None] - flake[None], axis=-1)
bonded = (distance > 0.5 * BOND) & (distance < 1.1 * BOND)
pairs = np.array([(i, j) for i in range(count) for j in range(i)
                  if bonded[i, j]])
triplets = np.array([(i, j, k) for i in range(count)
                     for j in np.flatnonzero(bonded[i])
                     for k in np.flatnonzero(bonded[i]) if j < k])
assert count == 24
assert np.abs(forces(flake, pairs, triplets)).max() < 1e-8

# Harmonic modes supply a classical thermal sample with no net motion.
size, step = 2 * count, 1e-5
hessian = np.zeros((size, size))
for q in range(size):
    shift = np.zeros(size)
    shift[q] = step
    shift = shift.reshape(count, 2)
    hessian[q] = -(forces(flake + shift, pairs, triplets)
                   - forces(flake - shift, pairs, triplets)).ravel() / (2*step)
root_mass = np.sqrt(np.repeat(fm, 2))
dynamical = (hessian + hessian.T) / 2 / np.outer(root_mass, root_mass)
squares, modes = np.linalg.eigh(dynamical)
assert np.abs(squares[:3]).max() < 1e-3 * squares[3]
omega, modes = np.sqrt(squares[3:]), modes[:, 3:]
SAMPLES = 4000
amplitude = rng.normal(size=(SAMPLES, size - 3)) * np.sqrt(KT) / omega
speed = rng.normal(size=(SAMPLES, size - 3)) * np.sqrt(KT)
rs = flake + (amplitude @ modes.T / root_mass).reshape(SAMPLES, count, 2)
vs = (speed @ modes.T / root_mass).reshape(SAMPLES, count, 2)
separation = np.linalg.norm(rs[:, :, None] - rs[:, None], axis=-1)
unbonded = ~bonded & ~np.eye(count, dtype=bool)
assert separation[:, unbonded].min() > CUTOFF
assert separation[:, bonded].max() < CUTOFF


def flake_fluxes(rr, vv):
    pair = virial_flux(rr, vv, pairs, pair_forces, centroid_flux)
    cen = virial_flux(rr, vv, triplets, triplet_forces, centroid_flux)
    equ = virial_flux(rr, vv, triplets, triplet_forces, equal_flux)
    return pair, cen, equ


def rms(a):
    return np.sqrt((a**2).sum(-1).mean())


# The definition against the many-triplet formula for thermal states.
for s in range(3):
    true, _ = energy_balance(rs[s], vs[s], fm, pairs, triplets)
    true -= site_energies(rs[s], vs[s], fm, pairs, triplets) @ vs[s]
    pair, cen, equ = flake_fluxes(rs[s], vs[s])
    assert np.allclose(true, pair + cen, atol=1e-5)
    assert np.linalg.norm(true - pair - equ) > 1e-3

pair, cen, equ = flake_fluxes(rs, vs)
error = cen - equ
ratio_triplet = rms(error) / rms(cen)
ratio_total = rms(error) / rms(pair + cen)
blocks = np.array([[rms(e) / rms(c), rms(e) / rms(t)] for e, c, t in
                   zip(np.split(error, 10), np.split(cen, 10),
                       np.split(pair + cen, 10))])
block_error = blocks.std(0, ddof=1) / np.sqrt(10)

# Time integral of the flux along a trajectory against the energy moment.
DT, STEPS = 5e-5, 2000
rt, vt = rs[0].copy(), vs[0].copy()
acc = forces(rt, pairs, triplets) / fm[:, None]
track_r, track_v, moment, carried = [], [], [], []
for n in range(STEPS + 1):
    e = site_energies(rt, vt, fm, pairs, triplets)
    track_r.append(rt.copy())
    track_v.append(vt.copy())
    moment.append(e @ rt)
    carried.append(e @ vt)
    vt = vt + DT * acc / 2
    rt = rt + DT * vt
    acc = forces(rt, pairs, triplets) / fm[:, None]
    vt = vt + DT * acc / 2
moment, carried = np.array(moment), np.array(carried)
tp, tc, te = flake_fluxes(np.array(track_r), np.array(track_v))


def accumulated(flux):
    parts = (flux[1:] + flux[:-1]) * DT / 2
    return np.vstack([np.zeros(2), np.cumsum(parts, axis=0)])


change = moment - moment[0]
drift_centroid = np.linalg.norm(
    accumulated(carried + tp + tc) - change, axis=1).max()
drift_equal = np.linalg.norm(
    accumulated(carried + tp + te) - change, axis=1).max()
assert drift_centroid < 0.02 * drift_equal

# Effects left out of the planar classical harmonic sample. The out-of-plane
# rms is a chosen small value, not the much larger thermal one of this model,
# so it doesn't show how much thermal out-of-plane motion changes the ratio.
quantum = HBAR * omega / KT
heat_ratio = np.mean((quantum / 2 / np.sinh(quantum / 2))**2)
excess = (potential(rs, pairs, triplets)
          - potential(flake, pairs, triplets)).mean()
energy_ratio = excess / (KT * len(omega) / 2)
Z_RMS = 0.005
z = rng.normal(scale=Z_RMS, size=(SAMPLES, count, 1))
vz = rng.normal(size=(SAMPLES, count, 1)) * np.sqrt(KT / fm)[None, :, None]
_, cen3, equ3 = flake_fluxes(np.concatenate([rs, z], -1),
                             np.concatenate([vs, vz], -1))
ratio_spatial = rms(cen3 - equ3) / rms(cen3)
line = np.array([[0.0, 0.0], [BOND, 0.0]])
stretch = np.array([[0.0, 0.0], [1e-5, 0.0]])
bond_stiffness = (pair_energy(line + stretch) + pair_energy(line - stretch)
                  - 2 * pair_energy(line)) / 1e-10
coulomb = (2 * const.e / (4 * np.pi * const.epsilon_0)
           * 1e9 / BOND**3)

show("Masses B, N", [MASS_B, MASS_N], "u", 2)
show("Bond, cutoff, range length", [BOND, CUTOFF, RANGE], "nm", 3)
show("Pair depth, angular strength", [DEPTH, ANGULAR], "eV", 1)
show("Preferred cosine", COS0, "(no unit)", 1)
for name, pos, vel in zip(("B", "N1", "N2"), r, v):
    show(f"Position {name}", pos, "nm")
    show(f"Velocity {name}", vel, "nm/ps", 1)
show("Triplet energy U", triplet_energy(r), "eV", 6)
for name, force in zip(("B", "N1", "N2"), f):
    show(f"Force {name}", force, "eV/nm")
show("Site energies B, N1, N2", energy, "eV", 6)
show("F.v for B, N1, N2", work_rate, "eV/ps")
show("Site powers B, N1, N2", power, "eV/ps")
show("Centroid position R", r.mean(0), "nm")
show("Mean velocity V", v.mean(0), "nm/ps")
show("Convective flux", convective, "eV nm/ps")
show("Centroid virial flux", centroid, "eV nm/ps")
show("Equal-thirds virial flux", equal, "eV nm/ps")
show("Missing flux D", missing, "eV nm/ps")
show("Total flux, finite difference", balance, "eV nm/ps")
show("Total flux, centroid", convective + centroid, "eV nm/ps")
show("Total flux, equal thirds", convective + equal, "eV nm/ps")
print("Total centroid flux size: "
      f"{np.linalg.norm(convective + centroid) * WATT_METRE:.4e} W m")
print("Total equal-thirds flux size: "
      f"{np.linalg.norm(convective + equal) * WATT_METRE:.4e} W m")
show("Transposed centroid virial flux", transposed, "eV nm/ps")
show("Largest atomic virial asymmetry", asymmetry, "eV")
show("Spin rate", SPIN, "rad/ps", 1)
show("Spin: site powers B, N1, N2", spin_power, "eV/ps")
show("Spin: centroid virial flux", spin_centroid, "eV nm/ps")
show("Spin: equal-thirds virial flux", spin_equal, "eV nm/ps")
show("Closed-path radius", LOOP_RADIUS, "nm", 3)
show("Closed-path integral of D", loop_error, "eV nm", 7)
show("Closed-path integral, resharing", loop_resharing, "eV nm", 7)
print(f"Flake: {count} atoms, {len(pairs)} bonds, {len(triplets)} triplets")
show("Temperature", TEMPERATURE, "K", 0)
show("Flake rms D / triplet flux, std error",
     [ratio_triplet, block_error[0]], "(no unit)", 3)
show("Flake rms D / total virial flux, std error",
     [ratio_total, block_error[1]], "(no unit)", 3)
show("Trajectory length", DT * STEPS, "ps", 2)
print(f"Largest moment mismatch, centroid: {drift_centroid:.2e} eV nm")
print(f"Largest moment mismatch, equal thirds: {drift_equal:.2e} eV nm")
show("Thermal energy, top mode quantum", [KT, HBAR * omega[-1]], "eV", 4)
show("Quantum / classical heat capacity", heat_ratio, "(no unit)", 3)
show("Sample / harmonic potential energy", energy_ratio, "(no unit)", 3)
show("Chosen out-of-plane rms", Z_RMS, "nm", 3)
show("Rms D / triplet flux with it", ratio_spatial, "(no unit)", 3)
show("Bond stiffness, unit-charge Coulomb size",
     [bond_stiffness, coulomb], "eV/nm^2", 0)
print("every check passed")
```

Output:

```
Masses B, N: 10.81, 14.01 u
Bond, cutoff, range length: 0.145, 0.220, 0.050 nm
Pair depth, angular strength: 4.0, 5.0 eV
Preferred cosine: -0.5 (no unit)
Position B: 0.00000, 0.00000 nm
Velocity B: 0.3, -0.2 nm/ps
Position N1: 0.15000, 0.00000 nm
Velocity N1: -0.2, 0.5 nm/ps
Position N2: -0.04788, 0.13156 nm
Velocity N2: 0.4, 0.1 nm/ps
Triplet energy U: 0.032699 eV
Force B: 2.36468, 3.30356 eV/nm
Force N1: 0.33366, -2.59329 eV/nm
Force N2: -2.69834, -0.71026 eV/nm
Site energies B, N1, N2: 0.018182, 0.031954, 0.023242 eV
F.v for B, N1, N2: 0.04869, -1.36338, -1.15036 eV/ps
Site powers B, N1, N2: 0.87037, -0.54170, -0.32868 eV/ps
Centroid position R: 0.03404, 0.04385 nm
Mean velocity V: 0.16667, 0.13333 nm/ps
Convective flux: 0.00836, 0.01466 eV nm/ps
Centroid virial flux: -0.06552, -0.04324 eV nm/ps
Equal-thirds virial flux: -0.01746, -0.07162 eV nm/ps
Missing flux D: -0.04806, 0.02838 eV nm/ps
Total flux, finite difference: -0.05716, -0.02858 eV nm/ps
Total flux, centroid: -0.05716, -0.02858 eV nm/ps
Total flux, equal thirds: -0.00910, -0.05696 eV nm/ps
Total centroid flux size: 1.0238e-17 W m
Total equal-thirds flux size: 9.2413e-18 W m
Transposed centroid virial flux: 0.04629, 0.12929 eV nm/ps
Largest atomic virial asymmetry: 0.29484 eV
Spin rate: 5.0 rad/ps
Spin: site powers B, N1, N2: -0.04377, -1.43045, 1.47421 eV/ps
Spin: centroid virial flux: -0.28516, 0.19394 eV nm/ps
Spin: equal-thirds virial flux: 0.00000, 0.00000 eV nm/ps
Closed-path radius: 0.010 nm
Closed-path integral of D: 0.0003471, -0.0017381 eV nm
Closed-path integral, resharing: 0.0000000, 0.0000000 eV nm
Flake: 24 atoms, 30 bonds, 48 triplets
Temperature: 300 K
Flake rms D / triplet flux, std error: 0.701, 0.005 (no unit)
Flake rms D / total virial flux, std error: 0.246, 0.003 (no unit)
Trajectory length: 0.10 ps
Largest moment mismatch, centroid: 3.19e-06 eV nm
Largest moment mismatch, equal thirds: 1.30e-02 eV nm
Thermal energy, top mode quantum: 0.0259, 0.1711 eV
Quantum / classical heat capacity: 0.401 (no unit)
Sample / harmonic potential energy: 0.998 (no unit)
Chosen out-of-plane rms: 0.005 nm
Rms D / triplet flux with it: 0.701 (no unit)
Bond stiffness, unit-charge Coulomb size: 2490, 945 eV/nm^2
every check passed
```
